# Load Modulation and the Second Efficiency Peak of a Symmetric Doherty Amplifier: a program that tests the result

```python
# Result under test: in an ideal symmetric two-way Doherty amplifier the second
# efficiency peak lies at half drive, 20*log10(2) = 6.02 dB below maximum power,
# and is as high (pi/4) as the peak at full power.
# Symbols: supply = drain supply V; i_full = full-drive fundamental current
# amplitude of each device; r_opt = supply/i_full; drive = x, from 0 to 1.
# The main device feeds the load node through a quarter-wave line (z_line);
# the peaking device feeds that node directly, delayed by 90 degrees.
# Phasors are peak values with time factor exp(+j*omega*t).
import numpy as np
from types import SimpleNamespace
from scipy.optimize import fsolve
from scipy.constants import zero_Celsius

# Rough typical values for a GaN transistor on SiC
supply = 28.0               # V
gate_width = 4.0            # mm
peak_density = 1.0          # A/mm
frequency = 3.5e9           # Hz
breakdown = 120.0           # V
knee_r_mm = 3.0             # ohm mm at 300 K
cap_per_mm = 0.3e-12        # F/mm
thermal_r = 5.0             # K/W
case_temp = 85.0 + zero_Celsius
knee_exponent = 2.0         # knee resistance grows as (T/300 K)**2

i_full = peak_density * gate_width / 2
r_opt = supply / i_full
phase = 2 * np.pi * np.arange(1200) / 1200
rotor = np.exp(1j * phase)


def ladder(z_line, r_load, angle=np.pi / 2, b_main=0.0, b_node=0.0, n=400):
    """2x2 impedance matrix (main port, load node) of an LC ladder line."""
    step = angle / n
    series = 1 / (1j * z_line * step)
    half_cap = 0.5j * step / z_line
    y = np.zeros((n + 1, n + 1), complex)
    for k in range(n):
        y[k, k] += series + half_cap
        y[k + 1, k + 1] += series + half_cap
        y[k, k + 1] -= series
        y[k + 1, k] -= series
    y[0, 0] += 1j * b_main
    y[n, n] += 1 / r_load + 1j * b_node
    source = np.zeros((n + 1, 2), complex)
    source[0, 0] = source[n, 1] = 1
    return np.linalg.solve(y, source)[[0, n], :]


def sweep(drive, swing, turn_on):
    """Waveforms and powers for full-drive voltage amplitude 'swing'."""
    drive = np.asarray(drive, float)
    r = swing / i_full
    z = ladder(r, r / 2)
    rise = np.clip(drive - turn_on, 0, None) / (1 - turn_on)
    i_main = 2 * i_full * drive[:, None] * np.clip(np.cos(phase), 0, None)
    i_peak = 2 * i_full * rise[:, None] * np.clip(np.sin(phase), 0, None)
    current = np.stack([2 * np.mean(i / rotor, axis=1)
                        for i in (i_main, i_peak)], axis=1)
    volt = current @ z.T
    v_main = supply - np.real(volt[:, :1] * rotor)
    v_peak = supply - np.real(volt[:, 1:] * rotor)
    p_dc = supply * (i_main.mean(axis=1) + i_peak.mean(axis=1))
    p_out = np.abs(volt[:, 1])**2 / r      # |V|^2/(2 R_L), with R_L = r/2
    return SimpleNamespace(
        current=current, volt=volt, i_main=i_main, i_peak=i_peak,
        v_main=v_main, v_peak=v_peak, p_dc=p_dc, p_out=p_out,
        eff=p_out / p_dc, loss_main=np.mean(v_main * i_main, axis=1),
        loss_peak=np.mean(v_peak * i_peak, axis=1))


def inner_maxima(values):
    mid = values[1:-1]
    return 1 + np.where((mid > values[:-2]) & (mid > values[2:]))[0]


def backoff(drive):
    return -20 * np.log10(drive)


# Design values found from the three voltage conditions, in units of r_opt
def design_conditions(unknown):
    z_line, r_load, turn_on = unknown
    z = ladder(z_line, r_load)
    full = z @ np.array([1, -1j])
    return [abs(full[1]) - 1, full[0].real - 1, (z[0, 0] * turn_on).real - 1]


design, _, flag, message = fsolve(design_conditions, [0.9, 0.7, 0.6],
                                  full_output=True)
assert flag == 1, message
# The finite ladder differs from a true line by a few parts per million.
assert np.allclose(design, [1, 0.5, 0.5], atol=1e-4)

# Network relations, including the role of the peaking-current phase
z_net = ladder(r_opt, r_opt / 2)
assert np.allclose(z_net, [[2 * r_opt, -1j * r_opt], [-1j * r_opt, 0]],
                   atol=1e-3)
wrong_phase = abs(z_net[0] @ np.array([i_full, i_full]))
assert abs(wrong_phase / supply - np.sqrt(5)) < 1e-4

# Whole drive range from sampled waveforms
x = np.linspace(0.05, 1, 951)
ideal = sweep(x, supply, 0.5)
above = x > 0.5005
eff_formula = np.where(above, np.pi / 2 * x**2 / (3 * x - 1), np.pi * x / 2)
assert np.allclose(ideal.eff, eff_formula, atol=1e-4)
assert np.allclose(ideal.p_out, x**2 * supply * i_full, rtol=1e-4)
z_main = ideal.volt[:, 0] / ideal.current[:, 0]
assert np.allclose(z_main, np.where(above, r_opt / x, 2 * r_opt), atol=2e-3)
z_peak = ideal.volt[above, 1] / ideal.current[above, 1]
assert np.allclose(z_peak, r_opt * x[above] / (2 * x[above] - 1), rtol=1e-3)
assert np.allclose(ideal.p_dc, ideal.p_out + ideal.loss_main
                   + ideal.loss_peak, atol=2e-3)
vi = supply * i_full
loss_m = np.where(above, x * (2 / np.pi - 0.5), 2 * x / np.pi - x**2)
loss_p = np.where(above, (2 * x - 1) * (2 / np.pi - x / 2), 0)
assert np.allclose(ideal.loss_main, vi * loss_m, atol=3e-3)
assert np.allclose(ideal.loss_peak, vi * loss_p, atol=3e-3)

# Location and shape of the second peak, and the dip above it
peaks = inner_maxima(ideal.eff)
assert len(peaks) == 1
x_peak = x[peaks[0]]
assert abs(x_peak - 0.5) < 1.1e-3
power_backoff = 10 * np.log10(ideal.p_out[-1] / ideal.p_out[peaks[0]])
assert abs(power_backoff - 20 * np.log10(2)) < 0.02
upper = np.where(above)[0]
dip = upper[np.argmin(ideal.eff[upper])]
assert abs(x[dip] - 2 / 3) < 1.1e-3
assert abs(ideal.eff[dip] - 2 * np.pi / 9) < 1e-4
h = 1e-4
near = sweep([0.5 - h, 0.5, 0.5 + h], supply, 0.5).eff
slopes = np.diff(near) / h
assert np.allclose(slopes, [np.pi / 2, -np.pi / 2], atol=5e-3)
hot_spot = np.argmax(ideal.loss_peak)
assert abs(x[hot_spot] - (2 / np.pi + 0.25)) < 2e-3

# Class-B stage with fixed load r_opt at half drive, for comparison
half_wave = i_full * np.clip(np.cos(phase), 0, None)
half_fund = abs(2 * np.mean(half_wave / rotor))
eff_class_b = half_fund**2 * r_opt / 2 / (supply * half_wave.mean())
assert abs(eff_class_b - np.pi / 8) < 1e-4

# Peak drain voltage against breakdown
v_max = max(ideal.v_main.max(), ideal.v_peak.max())
assert abs(v_max - 2 * supply) < 2e-3 and v_max < breakdown

# Resistive knee with self-heating, continuous operation at the worst drive
knee_cold = knee_r_mm / gate_width
knee_r = knee_cold
coarse = np.linspace(0.05, 1, 191)
for _ in range(16):
    old_knee = knee_r
    swing_hot = supply - 2 * i_full * knee_r
    turn_hot = supply / (2 * (supply - knee_r * i_full))
    trial = sweep(coarse, swing_hot, turn_hot)
    worst_loss = max(trial.loss_main.max(), trial.loss_peak.max())
    channel_temp = case_temp + thermal_r * worst_loss
    knee_r = knee_cold * (channel_temp / 300)**knee_exponent
assert abs(knee_r - old_knee) < 1e-6
hot = sweep(x, swing_hot, turn_hot)
room_main = np.min(hot.v_main - old_knee * hot.i_main, axis=1)
room_peak = np.min(hot.v_peak - old_knee * hot.i_peak, axis=1)
assert room_main.min() > -2e-3 and room_peak.min() > -2e-3
assert np.max(np.abs(room_main[x >= turn_hot])) < 2e-3
hot_peaks = inner_maxima(hot.eff)
assert len(hot_peaks) == 1 and abs(x[hot_peaks[0]] - turn_hot) < 1.1e-3
eff_hot = sweep([turn_hot], swing_hot, turn_hot).eff[0]
kept = sweep(x, swing_hot, 0.5)
kept_peaks = inner_maxima(kept.eff)
assert len(kept_peaks) == 1 and abs(x[kept_peaks[0]] - 0.5) < 1.1e-3
assert np.min(kept.v_main - old_knee * kept.i_main) > -2e-3
eff_kept = kept.eff[kept_peaks[0]]
assert eff_kept < eff_hot

# Plain class-C peaking current with threshold at half drive
xc = np.linspace(0.5, 1, 501)
wave_c = np.clip(xc[:, None] * np.cos(phase) - 0.5, 0, None)
fund_c = 2 * np.mean(wave_c * np.cos(phase), axis=1)
theta = np.arccos(0.5 / xc)
assert np.allclose(fund_c, xc * (2 * theta - np.sin(2 * theta)) / (2 * np.pi),
                   atol=1e-4)
shape_c = fund_c / fund_c[-1]
main_c = np.abs(z_net[0, 0] * xc - 1j * z_net[0, 1] * shape_c) * i_full
worst_c = np.argmax(main_c)
crest_c = wave_c[-1].max() / fund_c[-1]
assert main_c[worst_c] > supply


# Half-drive efficiency for other impedances at the main device
def half_drive_efficiency(z):
    assert half_fund * abs(z) <= supply * (1 + 1e-4)
    return half_fund**2 * z.real / 2 / (supply * half_wave.mean())


b_drain = 2 * np.pi * frequency * cap_per_mm * gate_width
z_untuned = ladder(r_opt, r_opt / 2, b_main=b_drain)[0, 0]
loading = 2 * r_opt * b_drain
assert abs(z_untuned.real - 2 * r_opt / (1 + loading**2)) < 2e-3
ratio = 1.1
angle = ratio * np.pi / 2
z_off = ladder(r_opt, r_opt / 2, angle)[0, 0]
t = np.tan(angle)
assert abs(z_off - r_opt * (0.5 + 1j * t) / (1 + 0.5j * t)) < 2e-3
b_left = b_drain * (ratio - 1 / ratio)   # capacitance tuned at centre only
z_band = ladder(r_opt, r_opt / 2, angle, b_left, b_left)[0, 0]

print(f"supply {supply:.1f} V, gate width {gate_width:.1f} mm")
print(f"peak current density {peak_density:.1f} A/mm")
print(f"full-drive fundamental current {i_full:.2f} A per device")
print(f"optimum resistance R {r_opt:.2f} ohm")
print(f"line impedance from root search {design[0] * r_opt:.2f} ohm")
print(f"load resistance from root search {design[1] * r_opt:.2f} ohm")
print(f"turn-on drive from root search {design[2]:.4f}")
print(f"maximum output {ideal.p_out[-1]:.2f} W = "
      f"{10 * np.log10(ideal.p_out[-1] * 1000):.2f} dBm")
print("drive, back-off dB, Zmain ohm, Zpeak ohm, Pout W, Pdc W, eff %")
table_x = np.array([0.25, 0.5, 2 / 3, 0.8, 1.0])
table = sweep(table_x, supply, 0.5)
for k, xk in enumerate(table_x):
    zm = abs(table.volt[k, 0] / table.current[k, 0])
    ip = abs(table.current[k, 1])
    zp = f"{abs(table.volt[k, 1]) / ip:.2f}" if ip > 1e-9 else "open"
    print(f"{xk:.4f}, {abs(backoff(xk)):.2f}, {zm:.2f}, {zp}, "
          f"{table.p_out[k]:.2f}, {table.p_dc[k]:.2f}, "
          f"{100 * table.eff[k]:.2f}")
print(f"second peak found at drive {x_peak:.3f}")
print(f"second peak below maximum power {power_backoff:.2f} dB")
print(f"slopes at the peak {slopes[0]:.3f} and {slopes[1]:.3f} per unit drive")
print(f"dip found at drive {x[dip]:.3f}, efficiency {100*ideal.eff[dip]:.2f} %")
print(f"class-B efficiency at half drive {100 * eff_class_b:.2f} %")
print(f"main voltage needed with in-phase peaking {wrong_phase:.1f} V")
print(f"main device loss at full drive {ideal.loss_main[-1]:.2f} W")
print(f"largest peaking loss {ideal.loss_peak[hot_spot]:.2f} W "
      f"at drive {x[hot_spot]:.3f}")
print(f"peak drain voltage {v_max:.1f} V, rough breakdown {breakdown:.0f} V")
print(f"case temperature {case_temp:.1f} K, "
      f"thermal resistance {thermal_r:.1f} K/W")
print(f"knee resistance at 300 K {knee_cold:.3f} ohm")
print(f"hot: worst device loss {worst_loss:.2f} W")
print(f"hot: channel temperature {channel_temp:.0f} K")
print(f"hot: knee resistance {knee_r:.3f} ohm")
print(f"hot: full-drive voltage amplitude {swing_hot:.2f} V")
print(f"hot: redesigned R {swing_hot / i_full:.2f} ohm")
print(f"hot: maximum output {hot.p_out[-1]:.2f} W")
print(f"hot: efficiency at full drive {100 * hot.eff[-1]:.2f} %")
print(f"hot: best turn-on drive {turn_hot:.4f}")
print(f"hot: peak then at back-off {backoff(turn_hot):.2f} dB")
print(f"hot: efficiency at that peak {100 * eff_hot:.2f} %")
print(f"hot: peak efficiency, turn-on kept at 1/2 {100 * eff_kept:.2f} %")
print(f"class C: peak/fundamental current at full drive {crest_c:.3f}")
print(f"class C: main voltage demanded {main_c[worst_c]:.2f} V "
      f"at drive {xc[worst_c]:.3f}")
print(f"class C: excess over supply {100*(main_c[worst_c]/supply-1):.1f} %")
print(f"frequency {frequency / 1e9:.1f} GHz, "
      f"drain capacitance {cap_per_mm * gate_width * 1e12:.2f} pF")
print(f"half-drive efficiency, main capacitance untuned "
      f"{100 * half_drive_efficiency(z_untuned):.1f} %")
print(f"half-drive efficiency at {ratio:.1f} f0, line only "
      f"{100 * half_drive_efficiency(z_off):.1f} %")
print(f"half-drive efficiency at {ratio:.1f} f0, line and tuned capacitances "
      f"{100 * half_drive_efficiency(z_band):.1f} %")
print("no test failed")
```

It prints:

```
supply 28.0 V, gate width 4.0 mm
peak current density 1.0 A/mm
full-drive fundamental current 2.00 A per device
optimum resistance R 14.00 ohm
line impedance from root search 14.00 ohm
load resistance from root search 7.00 ohm
turn-on drive from root search 0.5000
maximum output 56.00 W = 47.48 dBm
drive, back-off dB, Zmain ohm, Zpeak ohm, Pout W, Pdc W, eff %
0.2500, 12.04, 28.00, open, 3.50, 8.91, 39.27
0.5000, 6.02, 28.00, open, 14.00, 17.83, 78.54
0.6667, 3.52, 21.00, 28.00, 24.89, 35.65, 69.81
0.8000, 1.94, 17.50, 18.67, 35.84, 49.91, 71.81
1.0000, 0.00, 14.00, 14.00, 56.00, 71.30, 78.54
second peak found at drive 0.500
second peak below maximum power 6.02 dB
slopes at the peak 1.571 and -1.570 per unit drive
dip found at drive 0.667, efficiency 69.81 %
class-B efficiency at half drive 39.27 %
main voltage needed with in-phase peaking 62.6 V
main device loss at full drive 7.65 W
largest peaking loss 8.37 W at drive 0.887
peak drain voltage 56.0 V, rough breakdown 120 V
case temperature 358.1 K, thermal resistance 5.0 K/W
knee resistance at 300 K 0.750 ohm
hot: worst device loss 13.72 W
hot: channel temperature 427 K
hot: knee resistance 1.518 ohm
hot: full-drive voltage amplitude 21.93 V
hot: redesigned R 10.96 ohm
hot: maximum output 43.86 W
hot: efficiency at full drive 61.51 %
hot: best turn-on drive 0.5608
hot: peak then at back-off 5.02 dB
hot: efficiency at that peak 68.99 %
hot: peak efficiency, turn-on kept at 1/2 61.51 %
class C: peak/fundamental current at full drive 2.558
class C: main voltage demanded 30.45 V at drive 0.672
class C: excess over supply 8.7 %
frequency 3.5 GHz, drain capacitance 1.20 pF
half-drive efficiency, main capacitance untuned 50.8 %
half-drive efficiency at 1.1 f0, line only 73.2 %
half-drive efficiency at 1.1 f0, line and tuned capacitances 69.7 %
no test failed
```
